# Symmetry-Adapted Galvanomagnetic and Thermomagnetic Tensors to Second Order in B: test program

```python
"""Independent components of galvanomagnetic and thermomagnetic tensors.

Result under test: for X_ij(B) = X_ij + X_ijk B_k + X_ijkl B_k B_l the allowed
tensors form the range of P = S * average over the point group of D(R), with
D(R) = R x R x (det R R)^n.  S symmetrizes the field indices and, for the
resistivity rho and thermal conductivity kappa, imposes X_ij(B) = X_ji(-B).
The thermopower alpha has no such relation of its own.
The count is compared with characters and with responses of random kinetic
models v_i (C + L_B)^-1 v_j (C: collisions, L_B: magnetic part, v: velocity).
Trigonal axes: threefold axis z, twofold axis x.
"""
from fractions import Fraction
import numpy as np
from scipy.constants import e as charge

rng = np.random.default_rng(7)
IDENTITY = np.eye(3)


def make_group(generators):
    elements = [IDENTITY]
    for element in elements:                 # list grows until closed
        for generator in generators:
            new = generator @ element
            if not any(np.allclose(new, old, atol=1e-9) for old in elements):
                elements.append(new)
    return np.array(elements)


def group_average(group, order):
    total = 0
    for R in group:
        D = np.kron(R, R)
        for _ in range(order):
            D = np.kron(D, np.linalg.det(R) * R)
        total = total + D
    return total / len(group)


def intrinsic_projector(order, onsager):
    size = 3 ** (2 + order)
    tensor = np.eye(size).reshape((3,) * (2 + order) + (size,))
    if order == 2:
        tensor = (tensor + tensor.swapaxes(2, 3)) / 2
    if onsager:
        tensor = (tensor + (-1) ** order * tensor.swapaxes(0, 1)) / 2
    return tensor.reshape(size, size)


def character_count(group, order, onsager):
    total = 0.0
    for R in group:
        t, t2 = np.trace(R), np.trace(R @ R)
        axial = np.linalg.det(R) * t
        pair = (t * t + (-1) ** order * t2) / 2 if onsager else t * t
        total += pair * (1.0, axial, (axial ** 2 + t2) / 2)[order]
    return total / len(group)


def row_reduce(matrix):
    """Reduced row echelon basis of the row space, and its pivot columns."""
    A, pivots = matrix.copy(), []
    for column in range(A.shape[1]):
        row = len(pivots)
        if row == A.shape[0]:
            break
        best = row + np.argmax(abs(A[row:, column]))
        if abs(A[best, column]) < 1e-9:
            continue
        A[[row, best]] = A[[best, row]]
        A[row] /= A[row, column]
        for other in range(A.shape[0]):
            if other != row:
                A[other] -= A[other, column] * A[row]
        pivots.append(column)
    return A[:len(pivots)], pivots


def label(index, order):
    return "".join("xyz"[i] for i in np.unravel_index(index, (3,) * (2 + order)))


def field_coefficients(X, h):
    """Taylor tensors of X(B) to second order by fourth-order differences."""
    zero = X(np.zeros(3))

    def along(d):
        f1, b1, f2, b2 = X(h * d), X(-h * d), X(2 * h * d), X(-2 * h * d)
        linear = (8 * (f1 - b1) - (f2 - b2)) / (12 * h)
        square = (16 * (f1 + b1) - (f2 + b2) - 30 * zero) / (24 * h * h)
        return linear, square

    axes = [along(d) for d in IDENTITY]
    first = np.stack([a[0] for a in axes], axis=-1)
    second = np.zeros(zero.shape + (3, 3))
    for k in range(3):
        second[..., k, k] = axes[k][1]
        for l in range(k):
            mixed = along(IDENTITY[k] + IDENTITY[l])[1]
            value = (mixed - axes[k][1] - axes[l][1]) / 2
            second[..., k, l] = second[..., l, k] = value
    return zero, first, second


def kinetic_model(group, elastic):
    """Random symmetric kinetic equation on three energy shells of states."""
    count, energies = len(group), np.array([-1.0, 0.5, 2.0])
    products = np.einsum("gij,hjk->ghik", group, group)
    table = np.array([[np.argmin(((group - p) ** 2).sum((1, 2))) for p in row]
                      for row in products]) if count not in tables else tables[count]
    tables[count] = table
    n = 3 * count
    same_shell = np.kron(np.eye(3), np.ones((count, count)))
    raw_c = rng.normal(size=(n, n))
    raw_c = raw_c + raw_c.T
    if elastic:
        raw_c = raw_c * same_shell
    raw_l = rng.normal(size=(3, n, n))
    raw_l = (raw_l - raw_l.swapaxes(1, 2)) * same_shell
    C, L = np.zeros((n, n)), np.zeros((3, n, n))
    for g, R in enumerate(group):
        p = np.concatenate([a * count + table[g] for a in range(3)])
        C[p[:, None], p[None, :]] += raw_c
        turned = np.tensordot(np.linalg.det(R) * R, raw_l, axes=1)
        L[:, p[:, None], p[None, :]] += turned
    C = 1.5 * np.eye(n) + C / np.linalg.norm(C, 2)
    L *= 0.5 / max(np.linalg.norm(part, 2) for part in L)
    velocity = np.concatenate([group @ rng.normal(size=3) for _ in range(3)])
    heat = np.repeat(energies, count)[:, None] * velocity
    currents = np.hstack([velocity, heat])

    def transport(B):
        response = currents.T @ np.linalg.solve(
            C + np.tensordot(B, L, axes=1), currents) / n
        rho = np.linalg.inv(response[:3, :3])
        alpha = rho @ response[:3, 3:]
        peltier = response[3:, :3] @ rho      # temperature set to one
        kappa = response[3:, 3:] - response[3:, :3] @ alpha
        return np.stack([rho, alpha, kappa, peltier])
    return transport


def span(samples):
    rows = np.array([s.ravel() / np.linalg.norm(s) for s in samples])
    s = np.linalg.svd(rows, compute_uv=False)
    rank = int((s > 1e-5 * s[0]).sum())
    return rank, s[rank - 1] / s[0]


# ---- point groups and projectors
c3_cube = np.array([[0., 0, 1], [1, 0, 0], [0, 1, 0]])
c2z, c2x = np.diag([-1., -1, 1]), np.diag([1., -1, -1])
c4z = np.array([[0., -1, 0], [1, 0, 0], [0, 0, 1]])
r = np.sqrt(3) / 2
c3z = np.array([[-0.5, -r, 0], [r, -0.5, 0], [0, 0, 1]])
classes = {
    "m-3": [c3_cube, c2z, -IDENTITY], "23": [c3_cube, c2z],
    "m-3m": [c3_cube, c4z, -IDENTITY], "432": [c3_cube, c4z],
    "-43m": [c3_cube, -c4z],
    "-3m": [c3z, c2x, -IDENTITY], "32": [c3z, c2x], "3m": [c3z, -c2x]}
laue = {"m-3": ["23"], "m-3m": ["432", "-43m"], "-3m": ["32", "3m"]}
groups = {name: make_group(gens) for name, gens in classes.items()}
assert [len(groups[c]) for c in laue] == [24, 48, 12]

projector, basis, dimension = {}, {}, {}
for name, group in groups.items():
    for order in range(3):
        average = group_average(group, order)
        for onsager in (True, False):
            S = intrinsic_projector(order, onsager)
            P = S @ average
            assert np.allclose(P, average @ S) and np.allclose(P, P.T)
            assert np.allclose(P @ P, P)
            key = (name, order, onsager)
            projector[key], basis[key] = P, row_reduce(P)
            dimension[key] = len(basis[key][1])
            assert abs(np.trace(P) - dimension[key]) < 1e-8
            assert abs(character_count(group, order, onsager)
                       - dimension[key]) < 1e-8
for parent, members in laue.items():
    for member in members:
        for order in range(3):
            for onsager in (True, False):
                assert np.allclose(projector[parent, order, onsager],
                                   projector[member, order, onsager])

print("independent components at orders B^0, B^1, B^2 (pure counts)")
for name in laue:
    rho_n = [dimension[name, n, True] for n in range(3)]
    alpha_n = [dimension[name, n, False] for n in range(3)]
    print(f"{name} (also {', '.join(laue[name])}): rho,kappa {rho_n} alpha {alpha_n}")

# ---- are all allowed components realized by kinetic models?
tables = {}
for name in laue:
    tables.clear()
    data, smallest = [], 1.0
    for trial in range(24):
        model = kinetic_model(groups[name], elastic=False)
        if trial == 0:
            B = np.array([0.3, -0.2, 0.4])
            plus, minus = model(B), model(-B)
            assert np.allclose(plus[0], minus[0].T, atol=1e-9)
            assert np.allclose(plus[2], minus[2].T, atol=1e-9)
            assert np.allclose(plus[3], minus[1].T, atol=1e-9)
        data.append(field_coefficients(model, 4e-3))
    for order in range(3):
        for which, onsager in ((0, True), (1, False), (2, True)):
            samples = [d[order][which] for d in data]
            P = projector[name, order, onsager]
            for sample in samples:
                flat = sample.ravel() / np.linalg.norm(sample)
                assert np.linalg.norm(flat - P @ flat) < 1e-5
            rank, ratio = span(samples)
            assert rank == dimension[name, order, onsager]
            smallest = min(smallest, ratio)
    print(f"{name}: kinetic ranks agree; least singular-value ratio {smallest:.1e}")

tables.clear()
elastic_first = [field_coefficients(kinetic_model(groups["-3m"], True), 4e-3)[1][1]
                 for _ in range(12)]
elastic_rank, _ = span(elastic_first)
assert elastic_rank == dimension["-3m", 1, False] - 1
assert max(abs(a[0, 0, 0]) / np.linalg.norm(a) for a in elastic_first) < 1e-6
print(f"-3m alpha, order 1, elastic scattering only: rank {elastic_rank}")


# ---- tables: each independent component and the components it feeds
def print_table(name, tensor, order, onsager):
    vectors, pivots = basis[name, order, onsager]
    for vector, pivot in zip(vectors, pivots):
        parts = []
        for index in np.flatnonzero(abs(vector) > 1e-9):
            idx = np.unravel_index(index, (3,) * (2 + order))
            if (onsager and idx[0] > idx[1]) or (order == 2 and idx[2] > idx[3]):
                continue
            fraction = Fraction(float(vector[index])).limit_denominator(12)
            assert abs(float(fraction) - vector[index]) < 1e-8
            if index != pivot:
                parts.append(f"{fraction} {label(index, order)}")
        print(f"{name} {tensor}_{label(pivot, order)} -> {', '.join(parts) or 'alone'}")


for order in range(3):
    print_table("m-3m", "rho", order, True)
    assert np.allclose(projector["m-3m", order, True],
                       projector["m-3m", order, False])
print_table("m-3", "alpha", 1, False)
print_table("m-3", "rho", 2, True)
for order in range(3):
    print_table("-3m", "rho", order, True)
for order in (1, 2):
    print_table("-3m", "alpha", order, False)

# ---- worked example: three electron ellipsoids and one hole ellipsoid
density = 1e23                                     # per electron valley, m^-3
mu_e = np.array([[10., 0, 0], [0, 1, -1], [0, -1, 6]])   # m^2/(V s)
mu_h = np.diag([2., 2, 1])
carriers = [(1, 3 * density, mu_h)]
for turn in (IDENTITY, c3z, c3z @ c3z):
    carriers.append((-1, density, turn @ mu_e @ turn.T))


def cross(B):
    return np.array([[0, -B[2], B[1]], [B[2], 0, -B[0]], [-B[1], B[0], 0]])


def sigma(B):                                      # S/m
    return sum(charge * n * np.linalg.inv(np.linalg.inv(mu) + sign * cross(B))
               for sign, n, mu in carriers)


def rho(B):                                        # micro-ohm metre
    return 1e6 * np.linalg.inv(sigma(B))


coefficients = field_coefficients(rho, 4e-4)
values = {}
for order in range(3):
    vectors, pivots = basis["-3m", order, True]
    flat = coefficients[order].ravel()
    rebuilt = flat[pivots] @ vectors
    assert np.allclose(rebuilt, flat, atol=1e-6 * abs(flat).max())
    values[order] = [(label(p, order), flat[p]) for p in pivots]

# series inversion of the conductivity against the differentiated resistivity
B = np.array([0.4, -0.7, 0.5])
X = cross(B)
s0 = sum(charge * n * mu for _, n, mu in carriers)
s1 = sum(-sign * charge * n * mu @ X @ mu for sign, n, mu in carriers)
s2 = sum(charge * n * mu @ X @ mu @ X @ mu for _, n, mu in carriers)
r0 = np.linalg.inv(s0)
series1 = -1e6 * r0 @ s1 @ r0
series2 = 1e6 * (r0 @ s1 @ r0 @ s1 @ r0 - r0 @ s2 @ r0)
assert np.allclose(coefficients[1] @ B, series1, atol=1e-6 * abs(series1).max())
assert np.allclose(coefficients[2] @ B @ B, series2, atol=1e-6 * abs(series2).max())

# extra relation of bands whose relaxation time depends on energy alone,
# ellipsoidal or not; the crystal class does not require it
sigma2 = field_coefficients(sigma, 4e-4)[2]
trace_value = charge * sum(n * np.linalg.det(mu) for _, n, mu in carriers)
assert np.allclose(np.einsum("ijjl->il", sigma2), trace_value * IDENTITY,
                   atol=1e-5 * trace_value)
free = (projector["-3m", 2, True] @ rng.normal(size=81)).reshape(3, 3, 3, 3)
contracted = np.einsum("ijjl->il", free)
assert abs(contracted[0, 0] - contracted[2, 2]) > 1e-3

print(f"model: n = {density:.1e} m^-3 per valley, holes {3 * density:.1e} m^-3")
print(f"mu_e xx,yy,zz,yz = {mu_e[0,0]:g}, {mu_e[1,1]:g}, {mu_e[2,2]:g}, "
      f"{mu_e[1,2]:g}; mu_h xx,zz = {mu_h[0,0]:g}, {mu_h[2,2]:g} m^2/(V s)")
for order, unit in enumerate(("uOhm m", "uOhm m/T", "uOhm m/T^2")):
    for start in range(0, len(values[order]), 4):
        chunk = values[order][start:start + 4]
        print("rho " + ", ".join(f"{k} {v:.4f}" for k, v in chunk) + " " + unit)


def change(field, angle):
    B = field * np.array([0, np.sin(angle), np.cos(angle)])
    direct = (rho(B) - rho(np.zeros(3)))[0, 0]
    return 1e3 * direct, 1e3 * (coefficients[2] @ B @ B)[0, 0]


field = 0.01
for degrees in (45, -45):
    direct, quadratic = change(field, np.radians(degrees))
    half_direct, half_quadratic = change(field / 2, np.radians(degrees))
    error_ratio = (direct - quadratic) / (half_direct - half_quadratic)
    assert abs(error_ratio - 16) < 1
    print(f"B {field} T, tilt {degrees} deg: change of rho_xx {direct:.4f}, "
          f"series {quadratic:.4f} nOhm m; error ratio {error_ratio:.2f}")
print(f"sum_j sigma_ijjl: diagonal value {trace_value:.4e} S/(m T^2)")
print("checks complete")
```

Printed output:

```
independent components at orders B^0, B^1, B^2 (pure counts)
m-3 (also 23): rho,kappa [1, 1, 4] alpha [1, 2, 5]
m-3m (also 432, -43m): rho,kappa [1, 1, 3] alpha [1, 1, 3]
-3m (also 32, 3m): rho,kappa [2, 2, 8] alpha [2, 4, 10]
m-3: kinetic ranks agree; least singular-value ratio 2.4e-01
m-3m: kinetic ranks agree; least singular-value ratio 2.5e-01
-3m: kinetic ranks agree; least singular-value ratio 1.2e-01
-3m alpha, order 1, elastic scattering only: rank 3
m-3m rho_xx -> 1 yy, 1 zz
m-3m rho_xyz -> -1 xzy, 1 yzx
m-3m rho_xxxx -> 1 yyyy, 1 zzzz
m-3m rho_xxyy -> 1 xxzz, 1 yyxx, 1 yyzz, 1 zzxx, 1 zzyy
m-3m rho_xyxy -> 1 xzxz, 1 yzyz
m-3 alpha_xyz -> 1 yzx, 1 zxy
m-3 alpha_xzy -> 1 yxz, 1 zyx
m-3 rho_xxxx -> 1 yyyy, 1 zzzz
m-3 rho_xxyy -> 1 yyzz, 1 zzxx
m-3 rho_xxzz -> 1 yyxx, 1 zzyy
m-3 rho_xyxy -> 1 xzxz, 1 yzyz
-3m rho_xx -> 1 yy
-3m rho_zz -> alone
-3m rho_xyz -> alone
-3m rho_xzy -> -1 yzx
-3m rho_xxxx -> 1/2 xyxy, 1 yyyy
-3m rho_xxyy -> -1/2 xyxy, 1 yyxx
-3m rho_xxyz -> 1 xyxz, -1 yyyz
-3m rho_xxzz -> 1 yyzz
-3m rho_xzxy -> 1 yzxx, -1 yzyy
-3m rho_xzxz -> 1 yzyz
-3m rho_zzxx -> 1 zzyy
-3m rho_zzzz -> alone
-3m alpha_xxx -> -1 xyy, -1 yxy, -1 yyx
-3m alpha_xyz -> -1 yxz
-3m alpha_xzy -> -1 yzx
-3m alpha_zxy -> -1 zyx
-3m alpha_xxxx -> 1/2 xyxy, 1/2 yxxy, 1 yyyy
-3m alpha_xxyy -> -1/2 xyxy, -1/2 yxxy, 1 yyxx
-3m alpha_xxyz -> 1 xyxz, 1 yxxz, -1 yyyz
-3m alpha_xxzz -> 1 yyzz
-3m alpha_xzxy -> 1 yzxx, -1 yzyy
-3m alpha_xzxz -> 1 yzyz
-3m alpha_zxxy -> 1 zyxx, -1 zyyy
-3m alpha_zxxz -> 1 zyyz
-3m alpha_zzxx -> 1 zzyy
-3m alpha_zzzz -> alone
model: n = 1.0e+23 m^-3 per valley, holes 3.0e+23 m^-3
mu_e xx,yy,zz,yz = 10, 1, 6, -1; mu_h xx,zz = 2, 1 m^2/(V s)
rho xx 2.7740, zz 2.9721 uOhm m
rho xyz 2.2192, xzy -12.0867 uOhm m/T
rho xxxx 24.7349, xxyy 41.3261, xxyz 8.3220, xxzz 21.5263 uOhm m/T^2
rho xzxy 5.4489, xzxz -7.8465, zzxx 30.9811, zzzz 4.2459 uOhm m/T^2
B 0.01 T, tilt 45 deg: change of rho_xx 3.9698, series 3.9748 nOhm m; error ratio 15.97
B 0.01 T, tilt -45 deg: change of rho_xx 2.3096, series 2.3104 nOhm m; error ratio 15.98
sum_j sigma_ijjl: diagonal value 2.5955e+06 S/(m T^2)
checks complete
```
